# Isolated ferrocene is eclipsed, with a small barrier to ring rotation

A gas-phase calculation on ferrocene, Fe(C5H5)2, starts with a choice of geometry. If the rings are placed in the staggered position and the symmetry of that arrangement is imposed, the optimizer cannot turn one ring against the other. It can converge perfectly well and still deliver the wrong structure: a stationary point at the top of the rotation barrier, with an energy a few kJ/mol too high and an imaginary torsional frequency. Whether to begin from the staggered or the eclipsed form therefore has to be settled before any thermochemistry of the vapour is attempted.

## The belief and its attractions

The belief is that the staggered drawing of ferrocene shows the equilibrium shape of the free molecule. Let \(\phi\) be the angle by which the upper ring is turned relative to the lower one. At \(\phi=0\) each upper carbon lies directly above a lower carbon; this is the eclipsed form, of symmetry \(D_{5h}\). At \(\phi=36^\circ\) each upper carbon lies above the middle of a lower bond; this is the staggered form, \(D_{5d}\).

Two good arguments seem to favour staggering. The first comes from crystals. Inversion through the iron atom sends a point at azimuth \(\theta\) and height \(z\) to azimuth \(\theta+180^\circ\) and height \(-z\). A regular five-membered ring repeats every \(72^\circ\), and \(180^\circ=2\times72^\circ+36^\circ\), so inversion carries the upper ring onto the lower level with an extra turn of \(36^\circ\). It coincides with the lower ring only if

\[
\phi+36^\circ=0 \pmod{72^\circ},\qquad\text{that is}\qquad \phi=36^\circ .
\]

An ordered molecule with regular, parallel rings on an inversion centre of a crystal must therefore be staggered. The weak word is "ordered". If some molecules have one orientation and others have the inverted one, in equal numbers, the average is centrosymmetric even when no single molecule is. A centric average structure does not by itself reveal the twist of one molecule, still less that of a molecule in the gas.

The second argument is steric: atoms on facing rings should avoid each other. To see what this implies, let an upper and a lower atom repel with an energy \(f\) that depends on their difference in azimuth. With \(\theta_j=2\pi j/5\), the sum over the 25 pairs is

\[
S(\phi)=\sum_{j,l=0}^{4} f(\phi+\theta_j-\theta_l)=5\sum_{j=0}^{4} f(\phi+\theta_j),
\]

because for each \(l\) the differences \(\theta_j-\theta_l\) run through the same five angles. Now write \(f(\phi)=\sum_n a_n\cos n\phi\). The sum of \(\cos(n\phi+n\theta_j)\) over \(j\) vanishes unless \(n\) is a multiple of five, when it equals \(5\cos n\phi\). Hence

\[
S(\phi)=25\,(a_0+a_5\cos5\phi+a_{10}\cos10\phi+\dots).
\]

For a repulsion \(e^{-d/\rho}\) with \(\rho=0.30\) Å and rings 3.30 Å apart, the coefficient of \(\cos5\phi\) is positive. It is 0.35% of the mean for the carbon pairs and 17% of the mean for the hydrogen pairs. This repulsion does favour staggering. The model fixes no absolute energy, however, so it cannot say whether the effect decides the shape of the molecule.

## What symmetry decides, and what it leaves open

Let \(V(\phi)\) be the energy at twist \(\phi\), with the rings held rigid. Turning one ring by \(72^\circ\) only exchanges identical atoms, so \(V\) has period \(2\pi/5\). Reflection in a vertical plane through a lower carbon atom changes \(\phi\) into \(-\phi\), so \(V\) is even. Therefore

\[
V(\phi)=\sum_{n\ge0}v_n\cos5n\phi,\qquad
V'(\phi)=-\sum_{n\ge1}5n\,v_n\sin5n\phi .
\]

Every sine vanishes at \(\phi=0\) and at \(\phi=\pi/5\), so both forms are stationary with respect to twisting. That is why an optimizer can stop at either. The second derivative at the eclipsed form is

\[
V''(0)=-25\sum_{n\ge1}n^2v_n .
\]

If the first two harmonics dominate, the eclipsed form is a local minimum when \(v_1+4v_2<0\). The energy difference contains different information:

\[
V(\pi/5)-V(0)=\sum_n v_n\left[(-1)^n-1\right]=-2(v_1+v_3+\dots).
\]

The even harmonics cancel. Two energies thus fix the difference between the two forms, but they determine the curvature and the full barrier only if the higher harmonics are small. In the repulsion model above, the second harmonic is 0.7% of the first for hydrogen pairs and less than 0.01% for carbon pairs, far below the one quarter that could reverse the curvature. One harmonic is therefore enough to describe this repulsion. For the whole molecule, keeping only one is an assumption. With the zero of energy at the eclipsed form,

\[
V(\phi)=\frac{V_5}{2}(1-\cos5\phi). \tag{1}
\]

The staggered form then lies \(V_5\) above the eclipsed one. A positive \(V_5\) makes the eclipsed form the minimum; a negative one would make the staggered form the minimum. The sign must come from the electronic energy.

## Why the metal hardly feels the twist

Strong metal–ring bonding might be expected to lock the rings firmly. An orbital model shows why it need not. Give each carbon one π orbital \(|j\rangle\), and let the upper atoms sit at azimuths \(\theta_j+\phi\). Form the ring orbitals

\[
|k\rangle=\frac{1}{\sqrt5}\sum_{j=0}^{4}e^{ik\theta_j}|j\rangle,\qquad k=-2,-1,0,1,2 .
\]

A metal orbital \(|m\rangle\) varies as \(e^{im\theta}\) around the axis, so its coupling to atom \(j\) is \(g_m e^{im(\theta_j+\phi)}\). The coupling to a ring orbital is

\[
\langle k|H|m\rangle=\frac{g_m e^{im\phi}}{\sqrt5}\sum_{j=0}^{4}e^{i(m-k)\theta_j}.
\]

The sum is 5 if \(m-k\) is a multiple of five and zero otherwise. Metal s, p and d orbitals have \(|m|\le2\), and within that range the condition leaves just \(m=k\):

\[
\langle k|H|m\rangle=\sqrt5\,g_m e^{ik\phi}\,\delta_{km}.
\]

Now define new upper-ring orbitals \(|k'\rangle=e^{ik\phi}|k\rangle\). Taking the bra brings in the conjugate phase \(e^{-ik\phi}\), which cancels the phase in the coupling. The Hamiltonian of the ring alone is diagonal in \(k\), so it is unaffected. If the rings do not couple to each other directly, the twist has disappeared from the whole matrix, and no orbital energy depends on it.

The argument fails when the metal also has an orbital with \(m=-3\). This orbital meets the ring orbital \(k=2\), since \(-3-2=-5\). After the change of phase, its coupling carries

\[
e^{-2i\phi}e^{-3i\phi}=e^{-5i\phi}.
\]

Absorbing this phase in the metal orbital would merely move it to the coupling with the lower ring. The twist is now physical, and it enters with fivefold periodicity.

A numerical case shows both results. In units of the coupling \(|\beta|\) between neighbouring carbons, take metal s, p and d orbitals with energies from \(-0.3\) to 2.5 and couplings \(g_m\) of magnitude 0.10 to 0.35, and place 18 electrons in the nine lowest orbitals. The total orbital energy changes by no more than about \(10^{-14}|\beta|\) over the twists examined, which is rounding error. Adding orbitals with \(m=\pm3\), at energy 4.0 and with coupling 0.20, produces a difference of \(0.03|\beta|\) between the two forms. These parameters are illustrative, so that difference is not a prediction for ferrocene.

Within this model, then, strong bonding through s, p and d orbitals is compatible with free rotation. The real molecule also has direct interactions between the rings, metal components of higher \(|m|\), and electron repulsion beyond an orbital model. These can produce a barrier, and the argument does not fix its sign.

## The number that refutes the belief

The sign follows from comparing the electronic energies of the two forms. Both were given the same planar rings, with C–C 1.43 Å, C–H 1.08 Å and an iron–ring distance of 1.65 Å; only the twist was changed. With the PBE density functional, a def2-SVP basis on iron and 6-31G on carbon and hydrogen, the energies are

\[
E_{\rm ecl}=-1649.856376\ \text{hartree},\qquad
E_{\rm stag}=-1649.854981\ \text{hartree}.
\]

The staggered form is higher by 0.001395 hartree, so

\[
V_5=E_{\rm stag}-E_{\rm ecl}\approx3.7\ \text{kJ/mol}.
\]

The eclipsed form is lower. Evaluating the BLYP and BP86 functionals on the PBE densities gives 3.5 kJ/mol in both cases. The coarser integration grid on which the densities were converged gives 3.9 kJ/mol with PBE, so the sign is the same on both grids.

The agreement of three functionals of the same general type is not an error bar. The calculation leaves out relaxation of the rings and of the iron–ring distance, dispersion corrections, vibrational zero-point energy, and correlation beyond these functionals, and its basis is modest. Adding polarization functions on carbon and hydrogen (def2-SVP) and a def2-TZVP basis on iron raises the PBE value by about 0.3 kJ/mol, to roughly 3.9 kJ/mol. The calculation supports the sign and the size of the barrier, not its second digit. It also shows that the repulsion considered earlier, which favours staggering, is outweighed by other contributions. The total energies do not identify which ones.

## How freely the rings turn

A minimum is not the same thing as a rigid shape. To see how the molecule moves, take the round value \(V_5=4\) kJ/mol, or 334.4 cm⁻¹, in equation (1). The carbon atoms lie at radius \(1.43/(2\sin36^\circ)=1.2164\) Å and the hydrogens 1.08 Å further out, at 2.2964 Å. With masses in atomic mass units u, the moment of inertia of one ring about the axis is

\[
I=5\left[12.000(1.2164)^2+1.008(2.2964)^2\right]=115.4\ \text{u Å}^2 .
\]

Let the ring angles be \(\phi_1=\Phi+\phi/2\) and \(\phi_2=\Phi-\phi/2\). The cross terms cancel in the kinetic energy:

\[
\frac I2(\dot\phi_1^2+\dot\phi_2^2)=I\dot\Phi^2+\frac I4\dot\phi^2 .
\]

The last term has the form \(\tfrac12 I_{\rm red}\dot\phi^2\) with \(I_{\rm red}=I/2=57.68\) u Å². The iron atom lies on the axis and adds nothing. For states without overall rotation about the axis, the Hamiltonian is

\[
H=-B\frac{d^2}{d\phi^2}+V(\phi),\qquad
B=\frac{\hbar^2}{2I_{\rm red}}=0.2923\ \text{cm}^{-1},
\]

where \(B\) has been converted from energy to wavenumber.

Near the eclipsed form, \(1-\cos5\phi\approx25\phi^2/2\), so \(V\approx K\phi^2\) with \(K=25V_5/4\). For a harmonic oscillator \(B=\hbar^2/(2I_{\rm red})\) and \(K=I_{\rm red}\omega^2/2\), so \(BK=(\hbar\omega)^2/4\). The quantum of torsion is

\[
\hbar\omega=2\sqrt{BK}=5\sqrt{BV_5}=5\sqrt{0.2923\times334.4}=49.4\ \text{cm}^{-1}.
\]

The next term of the cosine is \(-625V_5\phi^4/48\). In the two lowest oscillator states the mean of \(\phi^4\) is \(3a^4/4\) and \(15a^4/4\), where \(a^2=\hbar/(I_{\rm red}\omega)=2B/(\hbar\omega)\), and hence \(a^4=4B/(25V_5)\). To first order, the spacing changes by

\[
-\frac{625V_5}{48}\,(3a^4)=-\frac{25B}{4}=-1.8\ \text{cm}^{-1}.
\]

This predicts a fundamental of 47.6 cm⁻¹; diagonalizing the full Hamiltonian gives 47.5 cm⁻¹.

At the staggered form the curvature of equation (1) has the same size and the opposite sign. A harmonic analysis there would give an imaginary frequency of magnitude 49 cm⁻¹ for this barrier. A mode of that kind in a staggered calculation is the mark of the wrong stationary point, and displacing the rings along it leads towards the eclipsed form.

Tunnelling between neighbouring eclipsed wells is very weak. The exponent for a path at the energy of the well bottom is

\[
\int_0^{2\pi/5}\!\sqrt{\frac{V}{B}}\,d\phi
=\sqrt{\frac{V_5}{B}}\int_0^{2\pi/5}\!\sin\frac{5\phi}{2}\,d\phi
=\frac45\sqrt{\frac{V_5}{B}}\approx27,
\]

where \(1-\cos5\phi=2\sin^2(5\phi/2)\) was used. The factor \(e^{-27}\) is about \(2\times10^{-12}\). Diagonalization gives a ground-state spread of \(1.3\times10^{-9}\) cm⁻¹, negligible beside the torsional quantum.

## Warm molecules

Heat is far more effective. In the classical limit the probability density of a twist is proportional to \(e^{-V/kT}\). At 300 K, \(kT=208.5\) cm⁻¹, and the density at the staggered twist relative to the eclipsed twist is

\[
e^{-V_5/kT}=e^{-334.4/208.5}=0.20 .
\]

At 100 K the ratio is 0.008. A useful average over all twists is \(\langle\cos5\phi\rangle\), which is 1 for rigidly eclipsed rings, 0 for free rotation and \(-1\) for rigidly staggered rings. Put \(x=V_5/(2kT)\) and \(u=5\phi\). The constant factor \(e^{-x}\) cancels, leaving

\[
\langle\cos5\phi\rangle=
\frac{\int_0^\pi e^{x\cos u}\cos u\,du}{\int_0^\pi e^{x\cos u}\,du}
=\frac{I_1(x)}{I_0(x)},
\]

where \(I_0\) and \(I_1\) are modified Bessel functions. For small \(x\), expanding the exponential gives \(x/2\), so the preference fades as \(1/T\). For large \(x\), the twist is confined near \(u=0\) with \(\langle u^2\rangle\approx1/x\), and the average approaches \(1-1/(2x)\).

At 300 K the average is 0.37. Some 73% of the molecules are nearer to eclipsed than to staggered, meaning within \(18^\circ\) of an eclipsed twist, whereas free rotation would give 50%. At 100 K the share is 95%. Quantum sums over the rotor levels lower the average cosine from 0.372 to 0.370 at 300 K and from 0.754 to 0.745 at 100 K, so the classical picture is adequate here.

The harmonic picture is less adequate at 300 K. It gives \(\langle\phi^2\rangle=kT/(2K)=2kT/(25V_5)\), a root-mean-square twist of about \(13^\circ\). That is already close to the \(18^\circ\) at which the curvature of the cosine changes sign. Accurate thermochemistry should therefore treat this torsion as a hindered rotation. The correction to the free energy is small, however. The ratio of the classical hindered and harmonic partition functions is \(e^{-x}I_0(x)\sqrt{2\pi x}\), about 1.18 at 300 K, which lowers the free energy by only 0.4 kJ/mol. The entropy rises by about 1.4 J/(mol K), and the heat capacity of this mode falls from 8.3 to about 6.3 J/(mol K).

## The real molecule and the crystal

The barrier measured for gaseous ferrocene is roughly 4 kJ/mol, and gas-phase diffraction supports the eclipsed form, so the round value of \(V_5\) used for the rotor is realistic. The populations depend on it: changing \(V_5\) to 3 or 5 kJ/mol changes the density ratio at 300 K from 0.201 to 0.300 or 0.135. A small second harmonic \((V_{10}/2)(1-\cos10\phi)\) vanishes at both the eclipsed and the staggered twist, so it leaves this ratio unchanged; with \(V_{10}=0.05V_5\) it raises the average cosine at 300 K by less than 0.01. The assumption that solid ferrocene breaks is isolation, and this can move the preferred twist itself.

To see how, represent the surroundings by a fixed potential of strength \(W\) that prefers \(5\phi=\delta\):

\[
U(\phi)=\frac{V_5}{2}(1-\cos5\phi)+\frac W2\left[1-\cos(5\phi-\delta)\right].
\]

Expanding the second cosine collects the part that depends on twist into

\[
-\frac12\left[(V_5+W\cos\delta)\cos5\phi+W\sin\delta\,\sin5\phi\right]
=-\frac R2\cos(5\phi-\alpha),
\]

with \(R\cos\alpha=V_5+W\cos\delta\) and \(R\sin\alpha=W\sin\delta\). The minimum is at \(\phi=\alpha/5\), and the new barrier is \(R\). If \(R=0\), no twist is preferred.

Keep \(V_5=4\) kJ/mol. For \(W=5\) kJ/mol and \(\delta=150^\circ\), the two components are \(-0.33\) and 2.50 kJ/mol, so \(\alpha=97.5^\circ\) and the twist is \(19.5^\circ\). For \(W=6\) kJ/mol and \(\delta=180^\circ\), they are \(-2\) and 0 kJ/mol, and the minimum is fully staggered at \(36^\circ\). These packing strengths are chosen, not derived from a crystal. They show that surroundings contributing a few kJ/mol can reverse the preference, while the isolated molecule remains eclipsed.

For a gas-phase calculation the choice is thus to start from \(D_{5h}\), or from a slightly twisted geometry with no symmetry imposed, and to confirm the minimum by its frequencies. For a solid, the twist must be found with the surroundings included. The values used here are collected in the numerical output below.

## Computed results

```
C-C, C-H, Fe-ring centre: 1.43, 1.08, 1.65 angstrom
C and H ring radii: 1.2164, 2.2964 angstrom
Orbital model, largest spd twist change: 1.1e-14 |beta|
Orbital model, twist change with m=3: 3.05e-02 |beta|
C repulsion: first harmonic/mean 3.494e-03
C repulsion: second/first harmonic 5.738e-05
H repulsion: first harmonic/mean 1.731e-01
H repulsion: second/first harmonic 6.717e-03
Electronic basis size: 141 functions
PBE energy, eclipsed: -1649.856376 hartree
PBE energy, staggered: -1649.854981 hartree
Staggered minus eclipsed, PBE: 3.66 kJ/mol
Staggered minus eclipsed, BLYP: 3.46 kJ/mol
Staggered minus eclipsed, BP86: 3.49 kJ/mol
PBE difference on coarse grid: 3.85 kJ/mol
Fine-grid electron counts: 95.99945, 95.99955
PBE orbital gaps: 2.86, 2.84 eV
Rotor example barrier V5: 4.0 kJ/mol = 334.4 cm^-1
One-ring inertia: 115.36 u angstrom^2
Reduced inertia: 57.68 u angstrom^2
Rotor constant B: 0.2923 cm^-1
Harmonic torsional quantum: 49.43 cm^-1
Torsional fundamental, diagonalized: 47.53 cm^-1
Torsional zero-point energy: 24.25 cm^-1
Ground tunnelling spread: 1.27e-09 cm^-1
Tunnelling spread, asymptotic: 1.27e-09 cm^-1
At 100 K, kT: 69.5 cm^-1
At 100 K, staggered/eclipsed density: 0.0081
At 100 K, mean cos(5phi), classical/quantum: 0.7543/0.7453
At 100 K, nearer eclipsed, classical/quantum: 0.9528/0.9494
At 300 K, kT: 208.5 cm^-1
At 300 K, staggered/eclipsed density: 0.2012
At 300 K, mean cos(5phi), classical/quantum: 0.3718/0.3698
At 300 K, nearer eclipsed, classical/quantum: 0.7347/0.7335
5% second harmonic: mean cosine change at 300 K +0.0065
Density ratio at 300 K for V5=3, 5 kJ/mol: 0.300, 0.135
Packing W=5.0 kJ/mol, delta=150 deg: twist 19.50 deg
Packing W=6.0 kJ/mol, delta=180 deg: twist 36.00 deg
```
